# Coercive field of a quartic ferroelectric with frozen spontaneous strain: a program that tests the result

```python
"""
Result under test: for a uniaxial ferroelectric with energy density
    F(P, x) = a P^2/2 + b_clamped P^4/4 + x.c.x/2 - P^2 q.x
freezing the strain x at its spontaneous stress-free value multiplies the
homogeneous coercive field by b_clamped / b_free, where
    b_free = b_clamped - 2 q.c^-1.q  (stress-free quartic coefficient, > 0).
P: polarization, x: three normal strains, c: stiffness, q: coupling,
a < 0: quadratic coefficient.  Q = c^-1 q: electrostriction.
Coercive fields are found from F itself by finite differences and a search
for the end of the metastable branch.  SI units inside, engineering units out.
"""
from types import SimpleNamespace
import numpy as np
from scipy.constants import epsilon_0, k as k_boltzmann
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize_scalar

ALL_FREE, ALL_FROZEN, THICKNESS_FREE = [0, 1, 2], [], [2]


def energy(P, x, m):
    return (0.5 * m.a * P**2 + 0.25 * m.b_clamped * P**4
            + 0.5 * x @ m.c @ x - P**2 * (m.q @ x))


def relax(P, x_held, free, m):
    """Minimize F over the free strains (finite-difference Newton step)."""
    x = np.array(x_held, dtype=float)
    if not free:
        return x
    h = m.x_step
    unit = np.eye(3) * h
    base = energy(P, x, m)
    grad = np.array([(energy(P, x + unit[i], m) - energy(P, x - unit[i], m))
                     / (2 * h) for i in free])
    hess = np.array([[(energy(P, x + unit[i] + unit[j], m)
                       - energy(P, x + unit[i], m)
                       - energy(P, x + unit[j], m) + base) / h**2
                      for j in free] for i in free])
    x[free] -= np.linalg.solve(hess, grad)
    return x


def field(P, x, m):
    """E = dF/dP at fixed strain; five-point stencil, exact for a quartic."""
    h = m.P_step
    return (8 * (energy(P + h, x, m) - energy(P - h, x, m))
            - energy(P + 2 * h, x, m) + energy(P - 2 * h, x, m)) / (12 * h)


def free_field(P, m):
    return field(P, relax(P, np.zeros(3), ALL_FREE, m), m)


def spontaneous(m):
    P = brentq(lambda p: free_field(p, m), 0.5 * m.P_step, 200 * m.P_step,
               xtol=1e-13, rtol=1e-13)
    return P, relax(P, np.zeros(3), ALL_FREE, m)


def branch_end(curve, upper):
    """Largest reverse field on the branch, and the P where it occurs."""
    r = minimize_scalar(curve, bounds=(0, upper), method="bounded",
                        options={"xatol": 1e-9 * upper})
    return -r.fun, r.x


def coercive(m, free, x_held=None):
    P_s, x_s = spontaneous(m)
    held = x_s if x_held is None else x_held
    return branch_end(lambda p: field(p, relax(p, held, free, m), m), P_s)


def close(u, v, tol=1e-6):
    return abs(u - v) <= tol * max(abs(u), abs(v))


# ---- random materials: the law against the definition ----
rng = np.random.default_rng(7)
tested, ratios, worst = 0, [], 0.0
while tested < 12:
    A = rng.normal(size=(3, 3))
    m = SimpleNamespace(a=-rng.uniform(0.5, 2), b_clamped=rng.uniform(1, 3),
                        c=A @ A.T + np.eye(3), q=rng.normal(size=3),
                        x_step=1.0, P_step=0.1)
    b_free = m.b_clamped - 2 * m.q @ np.linalg.solve(m.c, m.q)
    if b_free < 0.2:
        continue
    relaxed_energy = [energy(p, relax(p, np.zeros(3), ALL_FREE, m), m)
                      for p in (1.0, 2.0)]
    assert close((relaxed_energy[1] - 4 * relaxed_energy[0]) / 3, b_free)
    P_s, x_s = spontaneous(m)
    assert close(P_s, np.sqrt(-m.a / b_free))
    E_free, P_end = coercive(m, ALL_FREE)
    E_frozen, P_end_frozen = coercive(m, ALL_FROZEN)
    law = m.b_clamped / b_free
    assert close(E_free, 2 * (-m.a)**1.5 / (3 * np.sqrt(3 * b_free)))
    assert close(E_frozen / E_free, law)
    assert close(P_end, P_s / np.sqrt(3), 1e-4)
    assert close(P_end_frozen, P_end, 1e-4)
    for p in (-1.3 * P_s, -0.4 * P_s, 0.2 * P_s, 1.6 * P_s):
        assert close(field(p, x_s, m), law * free_field(p, m))
    for u in (0.0, 0.5, 1.2):
        E_u, _ = coercive(m, ALL_FROZEN, u * x_s)
        assert close(E_u / E_free,
                     (1 + (law - 1) * u)**1.5 / np.sqrt(law))
    b_part = m.b_clamped - 2 * m.q[2]**2 / m.c[2, 2]
    assert close(coercive(m, THICKNESS_FREE)[0] / E_free, b_part / b_free)
    worst = max(worst, abs(E_frozen / E_free / law - 1))
    ratios.append(law)
    tested += 1

# ---- example: rough round values, range of strontium barium niobate ----
# Exception: T_c and the quartic-model a together imply a Curie constant of 9e4 K
# and a pyroelectric coefficient of 2500 uC/(m2 K), so that a changes with
# temperature several times faster than in that crystal.  The adiabatic and 10 K warmer results below
# therefore strongly overstate its thermal effects.
P_in, eps_free, eps_transverse = 0.25, 900.0, 450.0
Q = np.array([-0.007, -0.007, 0.030])
c = 1e9 * np.array([[240., 100., 60.], [100., 240., 60.], [60., 60., 130.]])
T, T_c, heat_capacity, density = 300.0, 350.0, 2.1e6, 5300.0
thickness, width, breakdown = 1e-6, 100e-6, 5e7
a = -1 / (2 * epsilon_0 * eps_free)
b_free = -a / P_in**2
b_clamped = b_free + 2 * Q @ c @ Q
mat = SimpleNamespace(a=a, b_clamped=b_clamped, c=c, q=c @ Q,
                      x_step=1e-3, P_step=0.02)
ratio = b_clamped / b_free
P_s, x_s = spontaneous(mat)
assert close(P_s, P_in)
E_free, P_end = coercive(mat, ALL_FREE)
E_frozen, _ = coercive(mat, ALL_FROZEN)
E_zero, _ = coercive(mat, ALL_FROZEN, np.zeros(3))
E_part, _ = coercive(mat, THICKNESS_FREE)
assert close(E_frozen / E_free, ratio)
assert E_zero < E_free < E_part < E_frozen

# permittivities from the slopes of the two field curves at P_s
d = 1e-4 * P_s
slope_free = (free_field(P_s + d, mat) - free_field(P_s - d, mat)) / (2 * d)
slope_frozen = (field(P_s + d, x_s, mat) - field(P_s - d, x_s, mat)) / (2 * d)
eps_out, eps_clamped = (1 / (epsilon_0 * s) for s in (slope_free, slope_frozen))
assert close(eps_out, eps_free, 1e-5)
assert close(eps_out / eps_clamped, ratio, 1e-5)
k_squared = 1 - eps_clamped / eps_out

# zero-field barriers and holding stress at P = 0
barrier_free = energy(0, np.zeros(3), mat) - energy(P_s, x_s, mat)
barrier_frozen = energy(0, x_s, mat) - energy(P_s, x_s, mat)
assert close(barrier_frozen / barrier_free, ratio)
stress = np.array([(energy(0, x_s + e, mat) - energy(0, x_s - e, mat)) / 2e-3
                   for e in np.eye(3) * 1e-3])


# ---- overdamped dynamics, time in units of damping / |a| ----
def switching_time(E, strain_time, duration):
    target = np.linalg.solve(mat.c, mat.q)

    def rate(t, y):
        P, x = y[0] * P_s, y[1:] * 1e-3
        force = E - (mat.a * P + mat.b_clamped * P**3 - 2 * P * (mat.q @ x))
        return np.r_[force / (-mat.a * P_s),
                     (target * P**2 - x) * 1e3 / strain_time]

    def crossing(t, y):
        return y[0]
    crossing.terminal = True
    s = solve_ivp(rate, (0, duration), np.r_[1.0, x_s * 1e3], method="LSODA",
                  events=crossing, rtol=1e-8, atol=1e-10)
    assert s.success
    return s.t_events[0][0] if len(s.t_events[0]) else np.inf


E_between = -1.1 * E_free
t_fast = switching_time(E_between, 0.01, 1e4)
t_slow = switching_time(E_between, 1000.0, 1e4)
t_never = switching_time(E_between, np.inf, 1e4)
assert t_fast < 100 < t_slow < 1e4 and np.isinf(t_never)
assert np.isinf(switching_time(-0.98 * ratio * E_free, np.inf, 1000))
assert switching_time(-1.02 * ratio * E_free, np.inf, 1000) < 1000
assert np.isinf(switching_time(-0.98 * E_free, 0.01, 1000))

# ---- effects left out of the model ----
# adiabatic reversal with the heat produced by damping neglected:
# entropy C ln T - a_slope P^2/2 then stays constant
a_slope = -a / (T_c - T)


def adiabatic_T(P):
    return T * np.exp(a_slope * (P**2 - P_s**2) / (2 * heat_capacity))


def thermal_field(P):
    return a_slope * (adiabatic_T(P) - T) * P


E_free_ad, _ = branch_end(lambda p: free_field(p, mat) + thermal_field(p), P_s)
E_frozen_ad, _ = branch_end(lambda p: field(p, x_s, mat) + thermal_field(p), P_s)
b_thermal = T * a_slope**2 / (2 * heat_capacity)
assert close(E_free_ad / E_free, 1 + b_thermal / b_free, 5e-3)
assert close(E_frozen_ad / E_free, ratio + b_thermal / b_free, 5e-3)

# sixth-order energy: P^5 field term of 0.1 |a| P_s at P_s, with the same
# spontaneous polarization and the same stress-free permittivity
s6 = 0.1


def sextic(p):
    return -(1 - s6) * p + (1 - 2 * s6) * p**3 + s6 * p**5


ratio_sextic = (branch_end(lambda p: sextic(p) + (ratio - 1) * (p**3 - p), 1)[0]
                / branch_end(sextic, 1)[0])

# strain frozen while a poling field is still on
E_pole = 2e6
P_pole = brentq(lambda p: free_field(p, mat) - E_pole, P_s, 2 * P_s)
x_pole = relax(P_pole, np.zeros(3), ALL_FREE, mat)
E_poled, _ = coercive(mat, ALL_FROZEN, x_pole)
assert close(E_poled / E_free,
             (1 + (ratio - 1) * (P_pole / P_s)**2)**1.5 / np.sqrt(ratio))


# a warmer crystal, and a 1 nm dead layer of permittivity 30: both shift a
def shifted(extra):
    n = SimpleNamespace(**vars(mat))
    n.a = mat.a + extra
    return coercive(n, ALL_FREE)[0], coercive(n, ALL_FROZEN)[0]


warm_free, warm_frozen = shifted(10 * a_slope)
dead_free, dead_frozen = shifted(1e-9 / (thickness * epsilon_0 * 30))
assert close(warm_frozen / warm_free, ratio)
assert close(dead_frozen / dead_free, ratio)
t_thick = thickness / np.sqrt(c[2, 2] / density)
t_width = width / np.sqrt(c[0, 0] / density)

kV = 1e-5
print(f"Random materials tested: {tested}, ratios {min(ratios):.2f} to {max(ratios):.2f}")
print(f"Largest relative error of the law: {worst:.1e}")
print(f"Input spontaneous polarization: {P_in*100:.1f} uC/cm2")
print(f"Input stress-free relative permittivity: {eps_free:.0f}")
print(f"Input electrostriction Q13, Q33: {Q[0]:.3f}, {Q[2]:.3f} m4/C2")
print("Input stiffness c11, c12, c13, c33: "
      f"{c[0,0]/1e9:.0f}, {c[0,1]/1e9:.0f}, {c[0,2]/1e9:.0f}, {c[2,2]/1e9:.0f} GPa")
print(f"Quadratic coefficient a: {a:.4e} m/F")
print(f"Stress-free quartic coefficient: {b_free:.4e} m5/(C2 F)")
print(f"Clamped quartic coefficient: {b_clamped:.4e} m5/(C2 F)")
print(f"Ratio clamped/stress-free coefficient: {ratio:.4f}")
print(f"Coercive field, stress-free: {E_free*kV:.2f} kV/cm")
print(f"Coercive field, strain frozen at spontaneous value: {E_frozen*kV:.2f} kV/cm")
print(f"Ratio of these coercive fields: {E_frozen/E_free:.4f}")
print(f"Coercive field, strain held at zero: {E_zero*kV:.2f} kV/cm")
print(f"Polarization at the instability: {P_end*100:.2f} uC/cm2")
print(f"Clamped relative permittivity at P_s: {eps_clamped:.1f}")
print(f"Coupling factor squared k^2: {k_squared:.4f}")
print(f"Spontaneous strain x1, x3: {x_s[0]*100:.4f}, {x_s[2]*100:.4f} percent")
print(f"Holding stress at P=0, in-plane, axial: {stress[0]/1e6:.1f}, {stress[2]/1e6:.1f} MPa")
print(f"Barrier, stress-free and frozen: {barrier_free/1e6:.3f}, {barrier_frozen/1e6:.3f} J/cm3")
print(f"Field 1.1 E_c, fast strain (time 0.01): switches at {t_fast:.1f} damping/|a|")
print(f"Field 1.1 E_c, slow strain (time 1000): switches at {t_slow:.0f} damping/|a|")
print(f"Field 1.1 E_c, frozen strain, switched within 10000: {np.isfinite(t_never)}")
print(f"Only in-plane strain frozen: {E_part*kV:.2f} kV/cm, ratio {E_part/E_free:.4f}")
print(f"Sound transit, {thickness*1e6:.0f} um thickness: {t_thick*1e9:.2f} ns")
print(f"Sound transit, {width*1e6:.0f} um width at fixed thickness strain: {t_width*1e9:.1f} ns")
print(f"Input T, T_c: {T:.0f}, {T_c:.0f} K; heat capacity {heat_capacity/1e6:.1f} J/(cm3 K)")
print(f"Input density: {density/1000:.1f} g/cm3")
print(f"Adiabatic cooling from P_s to P=0: {T-adiabatic_T(0):.2f} K")
print(f"Adiabatic coercive field, stress-free: {E_free_ad*kV:.2f} kV/cm")
print(f"Adiabatic coercive field, frozen: {E_frozen_ad*kV:.2f} kV/cm")
print(f"Ratio of adiabatic coercive fields: {E_frozen_ad/E_free_ad:.4f}")
print(f"Ratio with P^5 field term of {s6:.1f} |a|P_s: {ratio_sextic:.4f}")
print(f"Strain frozen under {E_pole*kV:.0f} kV/cm poling: {E_poled*kV:.2f} kV/cm, ratio {E_poled/E_free:.4f}")
print(f"10 K warmer, stress-free and frozen: {warm_free*kV:.2f}, {warm_frozen*kV:.2f} kV/cm")
print(f"1 nm dead layer (permittivity 30), both: {dead_free*kV:.2f}, {dead_frozen*kV:.2f} kV/cm")
print(f"Stress-free barrier of a 5 nm cube: {barrier_free*(5e-9)**3/(k_boltzmann*T):.1f} kT")
print(f"Frozen field / rough film breakdown ({breakdown*kV:.0f} kV/cm): {E_frozen/breakdown:.3f}")
print(f"Transverse stiffness at P_s (permittivity {eps_transverse:.0f}) over |a|: "
      f"{1/(epsilon_0*eps_transverse)/(-a):.2f}")
print("ALL CHECKS PASSED")
```

It prints:

```
Random materials tested: 12, ratios 1.02 to 3.60
Largest relative error of the law: 4.0e-15
Input spontaneous polarization: 25.0 uC/cm2
Input stress-free relative permittivity: 900
Input electrostriction Q13, Q33: -0.007, 0.030 m4/C2
Input stiffness c11, c12, c13, c33: 240, 100, 60, 130 GPa
Quadratic coefficient a: -6.2745e+07 m/F
Stress-free quartic coefficient: 1.0039e+09 m5/(C2 F)
Clamped quartic coefficient: 1.2038e+09 m5/(C2 F)
Ratio clamped/stress-free coefficient: 1.1991
Coercive field, stress-free: 60.38 kV/cm
Coercive field, strain frozen at spontaneous value: 72.39 kV/cm
Ratio of these coercive fields: 1.1991
Coercive field, strain held at zero: 55.14 kV/cm
Polarization at the instability: 14.43 uC/cm2
Clamped relative permittivity at P_s: 750.6
Coupling factor squared k^2: 0.1660
Spontaneous strain x1, x3: -0.0437, 0.1875 percent
Holding stress at P=0, in-plane, axial: -36.2, 191.2 MPa
Barrier, stress-free and frozen: 0.980, 1.176 J/cm3
Field 1.1 E_c, fast strain (time 0.01): switches at 10.1 damping/|a|
Field 1.1 E_c, slow strain (time 1000): switches at 918 damping/|a|
Field 1.1 E_c, frozen strain, switched within 10000: False
Only in-plane strain frozen: 63.73 kV/cm, ratio 1.0556
Sound transit, 1 um thickness: 0.20 ns
Sound transit, 100 um width at fixed thickness strain: 14.9 ns
Input T, T_c: 300, 350 K; heat capacity 2.1 J/(cm3 K)
Input density: 5.3 g/cm3
Adiabatic cooling from P_s to P=0: 5.55 K
Adiabatic coercive field, stress-free: 67.10 kV/cm
Adiabatic coercive field, frozen: 79.12 kV/cm
Ratio of adiabatic coercive fields: 1.1791
Ratio with P^5 field term of 0.1 |a|P_s: 1.2129
Strain frozen under 20 kV/cm poling: 74.58 kV/cm, ratio 1.2352
10 K warmer, stress-free and frozen: 43.20, 51.80 kV/cm
1 nm dead layer (permittivity 30), both: 55.02, 65.98 kV/cm
Stress-free barrier of a 5 nm cube: 29.6 kT
Frozen field / rough film breakdown (500 kV/cm): 0.145
Transverse stiffness at P_s (permittivity 450) over |a|: 4.00
ALL CHECKS PASSED
```
